\section*{Scaling Cell Variables for Well-Conditioned Variable-Cell Structure Optimization}

\section*{Question}

A crystal is relaxed with its atomic positions and its cell free at the same time. How large is the mismatch between strain curvatures and atomic curvatures, how does it grow with the number $N$ of atoms in the cell, and what scaling of the cell variables removes it? Does any ill-conditioning remain that no cell scaling can remove?

\section*{Answer}

The strain curvatures are $VC$, cell volume times elastic constants, and grow as $N$. The atomic curvatures are bounded above independently of $N$. The cell variable that restores the balance is
\begin{equation}
y=\sqrt N\,\ell\,e ,
\label{scaling}
\end{equation}
where $e$ is a strain amplitude and $\ell$ a fixed length of the order of an interatomic distance. What remains is atomic: the lowest atomic curvature of a supercell of edge $L$ falls as $L^{-2}$, because longer acoustic waves fit into it. ``Fixed atomic curvatures'' is therefore true of the upper bound and, once the cell is larger than the range of the forces, of the diagonal elements, but not of the whole spectrum.

\subsection*{Variables and Hessian}

Let the reference structure have zero forces and zero stress and be mechanically stable. Write
\begin{equation}
\mathbf r_i=(1+\varepsilon)(\mathbf r_i^0+\mathbf u_i),\qquad
\varepsilon=\sum_{p=1}^{6}e_pB_p,\qquad \mathrm{tr}(B_pB_q)=\delta_{pq},
\end{equation}
with $\varepsilon$ symmetric, so that rotations are excluded. In this basis a shear $\varepsilon_{yz}=\varepsilon_{zy}$ has amplitude $e=\sqrt2\,\varepsilon_{yz}$, and the elastic matrix of a cubic crystal has the eigenvalues $3K$ (with $K$ the bulk modulus), $C_{11}-C_{12}$ (twice) and $2C_{44}$ (three times). To second order
\begin{equation}
E-E_0=\tfrac12u^TAu+u^TBe+\tfrac12V\,e^TCe .
\label{energy}
\end{equation}
Here $C$ holds the clamped elastic constants, those at $u=0$. Since all first derivatives of $E$ vanish, second-order changes in the definition of the coordinates do not alter the Hessian. Uniform translations cost no energy at any strain; they are removed throughout.

If the cell consists of $M$ copies of a primitive cell, a uniform strain at $u=0$ costs $M$ times the energy of one copy. The strain curvature is thus proportional to $M$, which is the statement $VC\propto N$.

This needs the co-moving displacements $\mathbf u_i$. If Cartesian positions are held while the cell vectors change, the misfit is concentrated in the bonds that cross the cell boundary. Their number grows as $L^2$ and each is stretched by about $\varepsilon L$, so the energy grows as $L^4$ instead of $L^3$.

\subsection*{Atomic curvatures: an upper bound and a falling minimum}

Let $\Phi_{ij}$ be the $3\times3$ force-constant blocks of $A$, and let $Av=\lambda v$. Choose the atom $i$ with the largest $|v_i|$. Then
\begin{equation}
\lambda|v_i|=\Big|\sum_j\Phi_{ij}v_j\Big|\le\sum_j\|\Phi_{ij}\|\,|v_j|
\le|v_i|\sum_j\|\Phi_{ij}\| .
\end{equation}
In a periodic cell each block $\Phi_{ij}$ is a sum over the images of atom $j$, so by the triangle inequality the last sum is at most the corresponding sum for the infinite crystal. For forces of finite range that sum is finite and independent of the cell size. Hence $a_{\max}$, the largest atomic curvature, is bounded.

For the smallest one, take a long wave $\mathbf w\cos(\mathbf k\cdot\mathbf r)$. With the atoms inside each primitive cell relaxed, its elastic energy is $\tfrac14Vk^2\,\mathbf w^T\Gamma\mathbf w$, the factor $\tfrac14$ being $\tfrac12$ from the quadratic form times $\tfrac12$ from the average of $\sin^2$. Here $\Gamma_{ab}=\sum_{cd}C^{\rm rel}_{acbd}n_cn_d$ with $\mathbf n=\mathbf k/k$. The sum of squared displacements is $\tfrac12Nw^2$. The curvature is twice the energy divided by this sum:
\begin{equation}
a(\mathbf k)\simeq\frac{V}{N}\,k^2\,\Gamma_{\min}(\mathbf n).
\label{acoustic}
\end{equation}
The smallest $k$ in a supercell is proportional to $1/L$, so for cells enlarged equally in all directions $a_{\min}\propto L^{-2}\propto N^{-2/3}$.

\subsection*{Why the power is one half}

A uniform strain produces the same forces in every primitive cell. It therefore couples only to displacements with $\mathbf k=0$, those repeated from cell to cell. A column of $B$ is a primitive column repeated $M$ times, so its norm grows as $\sqrt M$. With $y=se$ the blocks that contain the cell become
\begin{equation}
\frac{VC}{s^2}\propto\frac{N}{s^2},\qquad
\frac{B}{s}\propto\frac{\sqrt N}{s}.
\end{equation}
Both stay fixed if and only if $s\propto\sqrt N$, which is Eq.~(\ref{scaling}). The metric $\sum_i|\mathbf u_i|^2+N\ell^2|e|^2$ counts a strain as though each of the $N$ atoms had moved by $\ell|e|$. The gradient that an optimizer needs is
\begin{equation}
\frac{\partial E}{\partial y_p}=\frac1s\frac{\partial E}{\partial e_p}
=\frac{V\sigma_p}{\sqrt N\,\ell},
\end{equation}
with $\sigma_p=V^{-1}\partial E/\partial e_p$, which to first order in the strain is the stress component, positive under tension.

The scaled joint spectrum now has two parts: the block of $\mathbf k=0$ displacements and strain, which is the same for every supercell, and the atomic curvatures at $\mathbf k\ne0$. The second part alone changes with size.

\subsection*{How much can the coupling spoil?}

Write $D=VC/s^2$ and $\kappa$ for the ratio of largest to smallest nonzero eigenvalue. Define the normalized coupling
\begin{equation}
R=A^{-1/2}\frac Bs D^{-1/2}=A^{-1/2}B(VC)^{-1/2},\qquad \rho=\|R\| ,
\end{equation}
from which $s$ has cancelled. For any $u$ and $y$,
\begin{equation}
\Big|2u^T\frac Bs y\Big|\le2\rho\,|A^{1/2}u|\,|D^{1/2}y|
\le\rho\,(u^TAu+y^TDy),
\end{equation}
the last step being $2ab\le a^2+b^2$. The joint Hessian $H$ therefore lies between $(1-\rho)$ and $(1+\rho)$ times the uncoupled one, $\mathrm{diag}(A,D)$.

If the eigenvalues of $D$ lie within $[a_{\min},a_{\max}]$, then $\lambda_{\max}(H)\le(1+\rho)a_{\max}$ and $\lambda_{\min}(H)\ge(1-\rho)a_{\min}$. Conversely, trial vectors with $y=0$ show that $\lambda_{\max}(H)\ge a_{\max}$ and $\lambda_{\min}(H)\le a_{\min}$ for any scaling. Together,
\begin{equation}
\kappa(A)\le\kappa(H)\le\frac{1+\rho}{1-\rho}\,\kappa(A).
\label{bounds}
\end{equation}
With $c$ denoting the eigenvalues of $(V/N)C$, the condition on $D$ reads
\begin{equation}
\frac{c_{\max}}{a_{\max}}\le\ell^2\le\frac{c_{\min}}{a_{\min}} .
\label{window}
\end{equation}
The window is open when $c_{\max}/c_{\min}\le\kappa(A)$. If the elastic constants are too anisotropic for that, the matrix scaling $y=(VC/a_*)^{1/2}e$ gives all six strains the curvature $a_*$, which can be placed anywhere in the atomic spectrum.

The size of $\rho$ follows from elasticity. Minimizing Eq.~(\ref{energy}) over $u$ gives $u=-A^{-1}Be$ and $VC^{\rm rel}=VC-B^TA^{-1}B$, so
\begin{equation}
C^{-1/2}C^{\rm rel}C^{-1/2}=1-R^TR ,
\end{equation}
whose smallest eigenvalue is $1-\rho^2$. Stability requires $\rho<1$. Near an instability in which $C^{\rm rel}$ softens while $C$ does not, $\rho\to1$ and the upper bound loses its force.

\section*{A diamond-lattice model}

Take bonds of length $d=2.4$~\AA\ with the energy
\begin{equation}
E=\frac{k_b}{8d^2}\sum_{\rm bonds}(v^2-d^2)^2
+\frac{k_a}{2d^2}\sum_{\rm angles}\Big(\mathbf v\cdot\mathbf v'+\frac{d^2}{3}\Big)^2 ,
\end{equation}
$k_b=10$ and $k_a=0.5$~eV/\AA$^2$. Every bracket vanishes in the reference structure, so forces and stress vanish, and first-order brackets suffice for the Hessian.

The four bonds are $\boldsymbol\delta_k=(d/\sqrt3)\,\mathbf s_k$ with $\mathbf s_k=(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$, $(-1,-1,1)$. Let $\mathbf w$ be the displacement of the second sublattice relative to the first. The six angles occur at both atoms of the primitive cell, so the energy per primitive cell is
\begin{align}
E_1={}&\frac{k_b}{2d^2}\sum_k(\boldsymbol\delta_k\cdot\mathbf w+\boldsymbol\delta_k\varepsilon\boldsymbol\delta_k)^2\nonumber\\
&+\frac{k_a}{d^2}\sum_{k<l}\big[(\boldsymbol\delta_k+\boldsymbol\delta_l)\cdot\mathbf w+2\boldsymbol\delta_k\varepsilon\boldsymbol\delta_l\big]^2 .
\end{align}

\emph{Volume strain}, $\varepsilon=e\,\mathbf 1/\sqrt3$. Each bond term is $d^2e/\sqrt3$. Each angle term is $-2d^2e/(3\sqrt3)$, since $\boldsymbol\delta_k\cdot\boldsymbol\delta_l=-d^2/3$. Summing four and six squares,
\begin{equation}
E_1=\Big(\tfrac23k_b+\tfrac89k_a\Big)d^2e^2,\quad
\frac{\partial^2E_1}{\partial e^2}=\Big(\tfrac43k_b+\tfrac{16}{9}k_a\Big)d^2=81.9~\text{eV}.
\end{equation}

\emph{Tetragonal strain}, diagonal and traceless. The bond terms vanish. For the first two bonds $\mathbf s_1\varepsilon\mathbf s_2=\varepsilon_{xx}-\varepsilon_{yy}-\varepsilon_{zz}=2\varepsilon_{xx}$, and each diagonal element occurs for two pairs. The squares sum to $2(4d^2/3)^2e^2$, so the curvature is $\tfrac{64}{9}k_ad^2=20.5$~eV.

\emph{Trigonal strain}, $\varepsilon_{yz}=\varepsilon_{zy}=e/\sqrt2$, together with $\mathbf w=(\sqrt2\,q,0,0)$, where $q$ is the amplitude of the normalized optical mode. Because $s_ys_z=s_x$ for each bond, the four bond terms are
\begin{equation}
s_{kx}\,d\sqrt{\tfrac23}\,\Big(q+\frac{d\,e}{\sqrt3}\Big).
\end{equation}
The pairs $(1,2)$ and $(3,4)$ give $\pm2d\sqrt{2/3}\,(q-de/\sqrt3)$, and the other four pairs give zero. Hence
\begin{equation}
E_1=\tfrac43k_b\Big(q+\frac{de}{\sqrt3}\Big)^2+\tfrac{16}3k_a\Big(q-\frac{de}{\sqrt3}\Big)^2 .
\end{equation}
Bond stretching and angle bending pull the sublattices in opposite directions. The second derivatives are
\begin{align}
\partial_q^2E_1&=\tfrac83(k_b+4k_a)=32~\text{eV/\AA}^2,\\
\partial_e^2E_1&=\tfrac89d^2(k_b+4k_a)=61.4~\text{eV},\\
\partial_q\partial_eE_1&=\frac{8d}{3\sqrt3}(k_b-4k_a)=29.6~\text{eV/\AA}.
\end{align}
Dividing the last by the root of the product of the first two,
\begin{equation}
\rho=\frac{|k_b-4k_a|}{k_b+4k_a}=\frac{8}{12}=\frac23,\qquad
\frac{1+\rho}{1-\rho}=5 .
\end{equation}
The volume and tetragonal strains do not couple to $\mathbf w$, since their cross terms cancel in the sums. The relaxed $C_{44}$ is thus $1-\rho^2=5/9$ of the clamped one: 64~GPa against 116~GPa.

\subsection*{Choosing the length}

Per atom the strain curvatures are half the values above: $c=41.0$, $10.2$ and $30.7$~eV. Matching the largest to the optical curvature gives
\begin{equation}
\ell=\sqrt{\frac{40.96~\text{eV}}{32~\text{eV/\AA}^2}}=1.13~\text{\AA},
\end{equation}
and scaled cell curvatures of 32, 8 and 24~eV/\AA$^2$. An estimate that needs no elastic data is $\ell=(V/N)^{1/3}=2.77$~\AA, which gives 5.3, 1.3 and 4.0~eV/\AA$^2$.

The condition numbers for cubic arrays of $n^3$ primitive cells, $n=2$ to $5$, are listed below. A ratio of curvatures for unscaled strain depends on the unit of length; here ``unscaled'' means $s=1$~\AA.

\begin{center}
\begin{tabular}{rrrrrr}
$N$ & atoms & unscaled & $\ell=1.13$ & $\ell=2.77$ & $s=N$~\AA\\
16 & 12.0 & 246 & 17.6 & 25.4 & 51\\
54 & 16.4 & 1133 & 24.0 & 25.4 & 170\\
128 & 25.1 & 4119 & 36.9 & 26.6 & 401\\
250 & 36.9 & 11796 & 54.0 & 39.1 & 783
\end{tabular}
\end{center}

\emph{Unscaled.} At $N=250$ the volume strain has the curvature $125\times81.92=10240$ in eV/\AA$^2$, against a lowest atomic curvature of 0.868. The ratio is 11796. Since the numerator grows as $N$ and the denominator eventually falls as $N^{-2/3}$, the condition number tends to grow as $N^{5/3}$.

\emph{Matched length.} The column is a constant 1.47 times the atomic one, well below the bound of 5. The trigonal block has diagonal elements 32 and 24 and the off-diagonal element $\rho\sqrt{32\times24}=18.5$, so its upper eigenvalue is $28+\sqrt{4^2+18.5^2}=46.9$~eV/\AA$^2$. This replaces 32 at the top of the spectrum, and $46.9/32=1.47$. The bottom remains the atomic minimum.

\emph{Geometric length.} For $N=16$ and 54 the tetragonal curvature of 1.33~eV/\AA$^2$ lies below the atomic minima of 2.67 and 1.95, outside the window (\ref{window}), and it sets the condition number. From $N=128$ on it lies inside, and this choice is then the better of the two, because its coupling raises the top of the spectrum less. Inside the window any $\ell$ obeys the bound (\ref{bounds}); outside it the cell sets at least one end of the spectrum. For $s\propto N^p$ the effective $\ell^2=s^2/N$ varies as $N^{2p-1}$, while the upper edge $c_{\min}/a_{\min}$ of the window grows as $N^{2/3}$. Powers $p<1/2$ or $p>5/6$ therefore leave the window at large $N$, and those in between end up inside it, though for $p$ close to $5/6$ this may happen only at very large $N$. Only $p=1/2$ makes the $\mathbf k=0$ block the same for every $N$.

\emph{Too strong a scaling.} With $s=N\times1$~\AA\ the cell becomes too soft: its lowest curvature is $10.24/N$, or 0.04~eV/\AA$^2$ at $N=250$. This falls faster than the acoustic $N^{-2/3}$, so the cell stays the bottleneck.

\subsection*{The part that remains}

For $\mathbf k$ along a cube diagonal the transverse eigenvalue of $\Gamma$ is the diagonal minus the off-diagonal element, $(C_{11}+2C_{44})/3-(C_{12}+C_{44})/3=(C_{11}-C_{12}+C_{44})/3$, with relaxed constants. Here it is $(77+64)/3=47$~GPa. At one hundredth of a primitive reciprocal vector, Eq.~(\ref{acoustic}) gives 0.002413~eV/\AA$^2$, and the lattice sum gives 0.002412. Scaled by $(100/5)^2$ to $n=5$, the formula predicts 0.97, about 11\% above the computed minimum of 0.87: the smaller cells have not fully reached the elastic limit.

\subsection*{Effect on an optimizer}

On a quadratic energy a gradient step of fixed size $\alpha=2/(\lambda_{\max}+\lambda_{\min})$ multiplies each eigencomponent by $1-\alpha\lambda$, whose magnitude is at most $(\kappa-1)/(\kappa+1)$. Exact line search along the same direction does at least as well, so each step multiplies the energy by at most $[(\kappa-1)/(\kappa+1)]^2=e^{-4\,\mathrm{artanh}(1/\kappa)}\le e^{-4/\kappa}$. A reduction by $10^{8}$ therefore takes at most about $4.6\,\kappa$ steps. For one random start with 128 atoms the counts were 10962 unscaled, 114 with the matched $\sqrt N\ell$, and 1473 with $s=N$~\AA.

If the start repeats a distorted primitive cell, the path never leaves the $\mathbf k=0$ block. With $\sqrt N\ell$ the count was 18 for each $N$ from 2 to 250. Unscaled it rose from 14 to 1738; for the single primitive cell the scaling brought no gain. There the two condition numbers happen to be nearly equal: with $s=1$~\AA\ the trigonal block (diagonal 32 and 61.4, off-diagonal 29.6) has the lower eigenvalue 13.7, so $\kappa=81.9/13.7=6.0$, against $46.9/8=5.9$ with the matched length. The first value depends on the choice $s=1$~\AA.

\subsection*{Where the estimate stops}

The argument is harmonic and holds near a minimum. Under a fixed pressure $P$ it applies to $E+PV$, with $VC$ read as the strain curvature of that function. The bound on $a_{\max}$ assumes short-ranged force constants; long-ranged dipolar forces need a separate argument. In strongly elongated cells the longest edge sets the acoustic minimum; in mildly elongated ones elastic anisotropy can let a shorter edge decide. In large supercells with general distortions, the remaining growth of $\kappa$ can be removed only by a preconditioner that acts on the atoms, since by Eq.~(\ref{bounds}) no choice of cell variable can bring $\kappa(H)$ below $\kappa(A)$.

The numerical output below includes the ratio of the strain curvature with Cartesian positions held to the co-moving one. It rises from 2.75 at $n=2$ to 6.88 at $n=5$, in proportion to $n$, as the boundary argument predicts.

\section*{Computed values}
\begin{verbatim}
bond length 2.4 A, k_b 10.0 eV/A^2, k_a 0.5 eV/A^2
cubic lattice constant 5.5426 A, volume per atom 21.283 A^3
clamped strain curvature per primitive cell (eV):
  volume 81.920, tetragonal 20.480, trigonal 61.440
the same per atom (eV): [40.96 10.24 30.72]
bulk modulus 102.8 GPa
(C11-C12)/2 38.5 GPa
C44 clamped 115.6 GPa, relaxed 64.2 GPa
optical curvature at k=0: 32.000 eV/A^2
atomic diagonal element: 16.667 eV/A^2
upper bound on atomic curvature: 60.000 eV/A^2
coupling rho 0.6667, factor (1+rho)/(1-rho) 5.000
coupling block norm, primitive cell: 29.560 eV/A
ell matched 1.1314 A, ell = (V/N)^(1/3) 2.7713 A
scaled cell curvatures, matched ell (eV/A^2): [32.  8. 24.]
scaled cell curvatures, geometric ell (eV/A^2): [5.333 1.333 4.   ]
N | lowest, highest atomic curvature (eV/A^2) | volume strain (eV)
    16 | 2.6667, 32.0000 | 655.4
    54 | 1.9525, 32.0000 | 2211.8
   128 | 1.2729, 32.0000 | 5242.9
   250 | 0.8681, 32.0000 | 10240.0
condition numbers: N | atoms only | s=1 A | s=sqrt(N)*ell matched | s=sqrt(N)*ell geometric | s=N*1 A
    16 | 12.00 | 245.76 | 17.59 | 25.43 | 51.38
    54 | 16.39 | 1132.85 | 24.02 | 25.43 | 170.10
   128 | 25.14 | 4119.00 | 36.85 | 26.64 | 401.34
   250 | 36.86 | 11796.10 | 54.03 | 39.05 | 782.59
largest folding error, 128 atoms: 5.1e-13 eV/A^2
acoustic curvature at k=b1/100: direct 0.002412, elastic formula 0.002413 eV/A^2
volume-strain curvature, Cartesian held / co-moving:
  N=16: 2.75, N=54: 4.13, N=128: 5.50, N=250: 6.88
steepest-descent steps to 1e-8 of the energy, general start, N=128:
  s=1 A: 10962, s=sqrt(N)*ell: 114, s=N*1 A: 1473
steps from a repeated primitive start, N = [2, 16, 54, 128, 250]
  s=sqrt(N)*ell matched: [18, 18, 18, 18, 18]
  s=1 A: [14, 154, 491, 1007, 1738]
\end{verbatim}
